\section*{Shot noise of sequential tunnelling through a single level}

\section*{The model}

A small island in the channel of a transistor has one nondegenerate level, which holds $n=0$ or $n=1$ electron. When it is empty, an electron enters from the source at rate $a$. When it is full, the electron leaves to the drain at rate $b$. Both rates are positive and constant, and a jump depends on the present value of $n$ alone (the Markov assumption). Large bias means that the source Fermi level lies far above the level and the drain Fermi level far below it, so that reverse jumps are closed. "Far" is measured against $kT$ and against the lifetime width $\hbar(a+b)$. At the finite bias of part (f), where a Fermi level may lie near the level, the width must also be small compared with $kT$. Other orbital, spin and charge states are out of reach.

Let $e>0$ be the elementary charge, and count current along the electron flow. The island has run long enough to be stationary. With $C(t)=\langle I(t)I(0)\rangle-I^2$, where $I$ without argument is the mean current, the one-sided noise spectrum and the Fano factor are
\begin{equation}
S(\omega)=2\int_{-\infty}^{\infty}C(t)\,e^{i\omega t}\,dt,\qquad F=\frac{S(0)}{2eI}.
\end{equation}
Independent jumps of charge $e$ have $F=1$. Write $\Gamma=a+b$.

\section*{(a) Mean current}

\emph{Find the mean occupation, the relaxation rate and the mean current.}

\textbf{Solution.} The probability $p$ that the level is full grows by entrances and falls by exits:
\begin{equation}
\frac{dp}{dt}=a(1-p)-bp=a-\Gamma p .
\end{equation}
Setting the derivative to zero gives $\bar p=a/\Gamma$. Subtracting the stationary equation gives $d(p-\bar p)/dt=-\Gamma(p-\bar p)$, so
\begin{equation}
p(t)=\bar p+[p(0)-\bar p]\,e^{-\Gamma t}. \label{relax}
\end{equation}
The mean exit rate is $r=b\bar p$, and the mean entrance rate $a(1-\bar p)$ has the same value:
\begin{equation}
r=\frac{ab}{\Gamma},\qquad I=er .
\end{equation}
Since $1/r=1/a+1/b$, the mean time per electron is the sum of the mean waits for filling and for emptying.

\section*{(b) Correlation of the jumps}

\emph{Treat each exit as a sharp pulse of charge $e$. Find the autocovariance of the current through the drain junction.}

\textbf{Solution.} Divide time into bins so short that a bin holds $N=0$ or $1$ exit. Then $N^2=N$, and the current $eN/dt$ has mean square $e^2r/dt$ within one bin. As $dt\to0$ this becomes the self-term $e^2r\,\delta(t)$.

For two different times, the probability of an exit in $dt$ at time zero is $r\,dt$. That exit leaves the level empty, so $p(0)=0$ in (\ref{relax}), and the exit rate a time $t>0$ later is
\begin{equation}
b\,p(t)=b\bar p\,(1-e^{-\Gamma t})=r(1-e^{-\Gamma t}).
\end{equation}
The pair term is therefore $e^2r\cdot r(1-e^{-\Gamma t})$. Subtracting $I^2=e^2r^2$ removes its constant part. Stationarity makes $C$ even in $t$, hence
\begin{equation}
C(t)=e^2r\left[\delta(t)-r\,e^{-\Gamma|t|}\right]. \label{cov}
\end{equation}
The negative part says that a second exit is unlikely just after a first one, because the level must first refill. This partial ordering lowers the noise.

\section*{(c) The Fano factor}

\emph{Find the spectrum at the drain junction and its zero-frequency value. Is the source junction different?}

\textbf{Solution.} The two halves of the time axis give
\begin{equation}
\int_{-\infty}^{\infty}e^{-\Gamma|t|+i\omega t}dt=\frac{1}{\Gamma-i\omega}+\frac{1}{\Gamma+i\omega}=\frac{2\Gamma}{\Gamma^2+\omega^2}.
\end{equation}
Inserting (\ref{cov}) in the definition of $S$, and using $r\Gamma=ab$ and $e^2r=eI$,
\begin{equation}
S_D(\omega)=2eI\left[1-\frac{2ab}{\Gamma^2+\omega^2}\right]. \label{SD}
\end{equation}
At $\omega=0$,
\begin{equation}
F=1-\frac{2ab}{(a+b)^2}=\frac{a^2+2ab+b^2-2ab}{(a+b)^2}=\frac{a^2+b^2}{(a+b)^2}. \label{main}
\end{equation}

At the source junction an entrance leaves the level full. The empty probability then rises from $0$ towards $b/\Gamma$ at rate $\Gamma$, and the later entrance rate is $a(b/\Gamma)(1-e^{-\Gamma t})=r(1-e^{-\Gamma t})$. The covariance is again (\ref{cov}), so $S_S(\omega)=S_D(\omega)$.

The zero-frequency noise also measures the spread of the number $N$ of electrons passed in a long time $t$. Integrating the covariance over both times gives
\begin{equation}
e^2\,\mathrm{Var}\,N=\int_{-t}^{t}(t-|s|)\,C(s)\,ds\;\to\;t\,\frac{S(0)}{2}+\text{const},
\end{equation}
because $\int|s|C(s)\,ds$ is finite. With $\langle N\rangle=rt$, $F$ is the growth rate of the variance over that of the mean. This permits a test that does not use (\ref{cov}): the full probability distribution of $N$ was evolved from the jump rates, and the two growth rates were read from it. For $a/b=1$, $1/3$ and $10$ the ratio is $0.500000$, $0.625000$ and $0.834711$, in agreement with (\ref{main}) at both junctions.

\section*{(d) The current in the leads}

\emph{An ammeter also responds to displacement current. Let a source jump drive charge $\alpha e$ round the external circuit and a drain jump $\beta e$. Find the spectrum of the terminal current.}

\textbf{Solution.} A complete passage transfers $e$, so $\alpha+\beta=1$ and the terminal current is $\alpha I_S+\beta I_D$. Let $x$ and $y$ be the Fourier amplitudes of the fluctuations of $I_S$ and $I_D$ over a long record. Then
\begin{align}
|\alpha x+\beta y|^2&=\alpha^2|x|^2+\beta^2|y|^2+\alpha\beta(xy^*+x^*y),\\
xy^*+x^*y&=|x|^2+|y|^2-|x-y|^2 .
\end{align}
Since $\alpha^2+\alpha\beta=\alpha$ and $\beta^2+\alpha\beta=\beta$,
\begin{equation}
|\alpha x+\beta y|^2=\alpha|x|^2+\beta|y|^2-\alpha\beta|x-y|^2 .
\end{equation}
Charge conservation gives $I_S-I_D=e\,dn/dt$, whose spectrum is $e^2\omega^2S_n(\omega)$. End terms are bounded and vanish on division by the record length.

To find $S_n$, note that $\langle n(t)n(0)\rangle$ is $\bar p$ times the probability of finding the level full after starting full. By (\ref{relax}) with $p(0)=1$, the covariance is $\bar p(1-\bar p)e^{-\Gamma|t|}=(ab/\Gamma^2)e^{-\Gamma|t|}$. Hence
\begin{equation}
S_n(\omega)=2\,\frac{ab}{\Gamma^2}\,\frac{2\Gamma}{\Gamma^2+\omega^2}=\frac{4ab}{\Gamma(\Gamma^2+\omega^2)} .
\end{equation}
Dividing $\alpha\beta e^2\omega^2S_n$ by $2eI=2e^2ab/\Gamma$ leaves $2\alpha\beta\omega^2/(\Gamma^2+\omega^2)$, and so
\begin{equation}
\frac{S(\omega)}{2eI}=1-\frac{2(ab+\alpha\beta\omega^2)}{\Gamma^2+\omega^2}. \label{term}
\end{equation}
At $\omega=0$ the capacitive shares drop out, since charge cannot pile up on the island without limit. For $\omega\gg\Gamma$ the ratio tends to $1-2\alpha\beta=\alpha^2+\beta^2$, the noise of uncorrelated pulses $\alpha e$ and $\beta e$. This limit still requires $\hbar\omega$ to be small compared with the distances to the Fermi levels, and pulses short compared with $1/\omega$.

Randomly generated jump sequences with $b=3a$ at $\omega=1.001\,\Gamma$ gave $0.819$, $0.607$ and $0.812$ for $\alpha=0$, $0.3$ and $1$. Equation (\ref{term}) gives $0.813$, $0.602$ and $0.813$; the statistical errors are between $0.004$ and $0.006$.

\section*{(e) Waiting times and the inverse problem}

\emph{Explain $F$ through the time between exits, find its range, and recover the rates from $I$ and $F$.}

\textbf{Solution.} The time $\tau$ between exits is a wait for filling plus an independent wait for emptying. An exponential wait of rate $a$ has mean $1/a$ and variance $1/a^2$. Means and variances add:
\begin{equation}
\frac{\mathrm{Var}\,\tau}{\langle\tau\rangle^2}
=\frac{1/a^2+1/b^2}{(1/a+1/b)^2}
=\frac{(a^2+b^2)/(ab)^2}{(a+b)^2/(ab)^2}=F .
\end{equation}
The reason is that $m$ successive waits last $m\langle\tau\rangle$ with spread $\sqrt{m\,\mathrm{Var}\,\tau}$. A timing error $\delta t$ shifts the count by $\delta t/\langle\tau\rangle$. With $m\approx t/\langle\tau\rangle$, the count variance is $t\,\mathrm{Var}\,\tau/\langle\tau\rangle^3$ to leading order in long times, and division by the mean count $t/\langle\tau\rangle$ gives the ratio above.

For the range, subtract one half from (\ref{main}):
\begin{equation}
F-\frac12=\frac{2a^2+2b^2-(a+b)^2}{2(a+b)^2}=\frac{(a-b)^2}{2(a+b)^2}\ge0 .
\end{equation}
Thus $1/2\le F<1$, with the minimum at $a=b$. If $a\ll b$, then $F\approx1-2a/b$: one slow random step sets the timing, and the exits are nearly independent. The limit $b\ll a$ is the same with the rates exchanged.

For the inverse, $1-F=2ab/\Gamma^2=2r/\Gamma$, so
\begin{equation}
\Gamma=\frac{2r}{1-F},\qquad ab=r\Gamma, \label{inv}
\end{equation}
and the rates are the two roots of $x^2-\Gamma x+r\Gamma=0$. Both $I$ and $F$ are symmetric in $a$ and $b$, so they do not tell which root is the entrance rate.

\section*{(f) Finite bias}

\emph{Let the Fermi factors at the level be $f=f_S$ and $g=f_D$. Find $F$ with reverse jumps included.}

\textbf{Solution.} Entrances now occur at $af$ from the source and $bg$ from the drain; exits occur at $a(1-f)$ and $b(1-g)$. The sum of all four is still $\Gamma$, so (\ref{relax}) holds with $\bar p=(af+bg)/\Gamma$. The net electron rate into the drain is
\begin{equation}
j=b(1-g)p-bg(1-p)=b(p-g).
\end{equation}
Its mean is $r=b(\bar p-g)=ab(f-g)/\Gamma$.

Forward and backward drain jumps have rates $r_+=b(1-g)\bar p$ and $r_-=bg(1-\bar p)$, with $r_+-r_-=r$. After a forward jump the level is empty and $j=r-b\bar p\,e^{-\Gamma t}$. After a backward jump it is full and $j=r+b(1-\bar p)e^{-\Gamma t}$. Weighting by the sign of the first jump, the constant parts add to $(r_+-r_-)r=r^2$ and cancel against the squared mean. What remains for $t\ne0$ is
\begin{equation}
C(t)=-e^2b\left[r_+\bar p+r_-(1-\bar p)\right]e^{-\Gamma|t|} .
\end{equation}
The self-term is $e^2(r_++r_-)\delta(t)$, since both signs square to one. Thus
\begin{equation}
\frac{S(0)}{2e^2}=r_++r_--\frac{2b}{\Gamma}\left[r_+\bar p+r_-(1-\bar p)\right].
\end{equation}
Put $\bar p=g+d$ with $d=a(f-g)/\Gamma$. Expansion gives
\begin{align}
r_++r_-&=b\,[2g(1-g)+(1-2g)d],\\
r_+\bar p+r_-(1-\bar p)&=b\,[(1-g)(g+d)^2+g(1-g-d)^2]\nonumber\\
&=b\,[g(1-g)+d^2],
\end{align}
where the terms linear in $d$ cancel in the last line. Using $1-b/\Gamma=a/\Gamma$,
\begin{equation}
\frac{S(0)}{2e^2}=\frac{ab}{\Gamma}\left[2g(1-g)+(1-2g)(f-g)\right]-\frac{2b^2d^2}{\Gamma}.
\end{equation}
The bracket equals $f+g-2fg=f(1-g)+g(1-f)$. Division by $r$ yields
\begin{equation}
F=\frac{f(1-g)+g(1-f)}{f-g}-\frac{2ab(f-g)}{\Gamma^2}. \label{therm}
\end{equation}
For $f\to1$, $g\to0$ this is (\ref{main}). At zero bias $f=g$, the current vanishes and $F$ diverges, but the noise stays finite: $S(0)=4e^2(ab/\Gamma)f(1-f)$. For small voltage $V$, $f-g\approx f(1-f)eV/kT$, so the conductance is $G=e^2(ab/\Gamma)f(1-f)/kT$ and $S(0)=4kTG$, the equilibrium thermal noise.

With the level midway between the Fermi levels, $g=1-f=\epsilon$ and
\begin{equation}
F=\frac{a^2+b^2}{\Gamma^2}+\frac{4ab\,\epsilon}{\Gamma^2}+\frac{2\epsilon^2}{1-2\epsilon}. \label{eps}
\end{equation}

\section*{(g) A spin doublet}

\emph{Suppose both spin states are open, each with entrance rate $a$ and exit rate $b$, while charging forbids two electrons. What changes?}

\textbf{Solution.} Adding the two occupation equations gives, for the total full probability $P$,
\begin{equation}
\frac{dP}{dt}=2a(1-P)-bP .
\end{equation}
This is the two-state problem with $a$ replaced by $2a$, so $F=(4a^2+b^2)/(2a+b)^2$. Equal exit rates are needed: otherwise the exit rate depends on which spin is present, and one number $P$ does not suffice. The larger root found from (\ref{inv}) need not be an entrance rate, but whichever root is the entrance rate is the total one.

\section*{(h) A silicon island at low temperature}

\emph{Take $a=2\times10^7\,\mathrm{s^{-1}}$, $b=6\times10^7\,\mathrm{s^{-1}}$, a bias of $0.40$ mV with the level midway, a temperature of $0.10$ K and a magnetic field of $5$ T in the plane of the channel. Find the current and noise.}

\textbf{Solution.} The sum is $\Gamma=8\times10^7\,\mathrm{s^{-1}}$ and
\begin{equation}
r=\frac{(2\times10^7)(6\times10^7)}{8\times10^7}\,\mathrm{s^{-1}}=1.5\times10^7\,\mathrm{s^{-1}},
\end{equation}
so $I=er=2.40$ pA. The Fano factor is $(4+36)/64=0.625$. Poisson noise would be $2eI=7.70\times10^{-31}\,\mathrm{A^2/Hz}$; the island gives $0.625$ of it, $S(0)=4.81\times10^{-31}\,\mathrm{A^2/Hz}$, or $0.694\,\mathrm{fA}/\sqrt{\mathrm{Hz}}$.

Conversely, (\ref{inv}) gives $\Gamma=2(1.5\times10^7)/0.375=8\times10^7\,\mathrm{s^{-1}}$, and the roots are $2\times10^7$ and $6\times10^7\,\mathrm{s^{-1}}$.

\section*{(i) Does the model apply to this island?}

\emph{Use a valley splitting of $0.50$ meV, a charging energy of $10$ meV, and barriers $20$ meV high. Size the neglected effects.}

\textbf{Solution.} \emph{Temperature and width.} Here $kT=8.6\,\mu$eV and $\hbar\Gamma=0.053\,\mu$eV, against $200\,\mu$eV to either Fermi level. Reverse jumps have $\epsilon=8.3\times10^{-11}$ and shift $F$ by $6\times10^{-11}$. For a Lorentzian level of full width $\hbar\Gamma$, the weight outside the bias window is $8.4\times10^{-5}$; in a coherent (Breit--Wigner) treatment this lowers $F$ by about $1-F$ times that weight, $3\times10^{-5}$, which far outweighs the thermal shift. At $1$ K, with all else fixed, $\epsilon=0.089$; the last two terms of (\ref{eps}) are $0.067$ and $0.019$, and (\ref{eps}) gives $F=0.71$. This is only a guide, because the valley and upper spin states discussed below then have Fermi factors of about $0.03$ and $0.012$ and are no longer fully closed; with the same rates for all states they lower $F$ by about $0.003$.

\emph{Other states.} The Zeeman splitting for $g$-factor 2 is $0.579$ meV. The source Fermi level is $0.2$ meV above the working level, so the upper spin state lies $0.379$ meV above it, the valley state $0.300$ meV, and the level for a second electron about $10$ meV. The first two have Fermi factors below $10^{-15}$. An electron may still cross an empty island through them virtually. With amplitude $t_St_D/E$ at energy distance $E$, and $a=2\pi|t_S|^2\rho_S/\hbar$ (likewise $b$; $\rho$ is a lead density of states), the golden rule gives the rate $(\hbar ab/2\pi)\int dE/E^2$ over the bias window. For both states together, given the same $a$ and $b$, this rate, which applies while the island is empty, is $2.7\times10^{-5}$ of $r$. The more distant state with both upper spin and upper valley adds about a tenth to this.

\emph{Direct source-drain tunnelling.} For a uniform barrier across a $50$ nm gap and the light silicon mass, $0.19$ electron masses, the semiclassical transmission $e^{-2\kappa L}$ is $1.9\times10^{-14}$. Four channels (two spins, two valleys) carry $(4e^2/h)V$ times this, $1.2\times10^{-21}$ A, or $5\times10^{-10}$ of $I$. The exponent, $31.6$, is proportional to length. In a $10$ nm gap with the same barrier and bias it would be $6.3$, and the direct current of order $0.1$ nA, far above the island's current.

\emph{Frequency.} The scale $\Gamma/2\pi$ is $12.7$ MHz. At $1$ MHz, (\ref{term}) gives $0.627$ for $\alpha=0$ and $0.624$ for $\alpha=1/2$. At the low end, take a level jitter of $1\,\mu\mathrm{eV}/\sqrt{\mathrm{Hz}}$ at $1$ Hz with power falling as $1/f$, moving the level relative to the fixed tops of both $15$ nm barriers alike. Through the semiclassical exponent alone, the rates change by a fraction $0.237$ per meV, so the added noise at $1$ Hz is $(2.37\times10^{-4}I)^2/\mathrm{Hz}=3.2\times10^{-31}\,\mathrm{A^2/Hz}$. It equals $S(0)$ at $0.67$ Hz. The prefactor of the rates, left out here, also varies with energy and can raise this corner to a few hertz when the kinetic energy in the leads at the level is only one or two meV. If the noise moves the barrier tops together with the level, the exponent does not change and only the prefactor acts, so the corner is an order-of-magnitude estimate. "Zero frequency" therefore means the plateau well above this corner and well below $\Gamma/2\pi$.

\emph{The real case.} These parameters are rough typical values for a gate-defined silicon island in a refrigerator; tunnel rates vary over decades with gate voltage. The assumption of a single open state depends on the valley splitting; $0.5$ meV is near the high end, found in oxide-gated islands, while Si/SiGe islands often lie below $0.2$ meV. If the valley splitting were below $0.2$ meV by several $kT$, the valley state would lie well inside the bias window; with equal rates for both states, part (g) then applies and $F$ falls from $0.625$ to $0.52$. Valley rates need not be equal, and a slowly emptying state blocks the other: with the same entrance rate and an exit ten times slower, the waiting-time argument of part (e) gives $F=1.49$, above the Poisson value. At room temperature $kT$, about $26$ meV, exceeds the charging energy, and the model does not describe the device. The remaining values are in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
Fano factor: a/b, counted, formula
  1.0000  0.500000  0.500000
  0.3333  0.625000  0.625000
  10.0000  0.834711  0.834711
Simulated spectrum at omega/(a+b) = 1.001
  alpha 0.0: simulated 0.819, formula 0.813
  alpha 0.3: simulated 0.607, formula 0.602
  alpha 1.0: simulated 0.812, formula 0.813
Example inputs
  entrance rate a = 2.0e+07 1/s
  exit rate b = 6.0e+07 1/s
  bias = 0.40 mV, level midway
  temperature = 0.10 K, field = 5.0 T
  valley splitting = 0.50 meV
  charging energy = 10.0 meV
  barrier height = 20.0 meV
  one barrier = 15 nm, source-drain gap = 50 nm
  tunnelling mass = 0.19 electron masses
Example results
  mean occupation = 0.2500
  jump rate = 1.500e+07 1/s
  current = 2.4033 pA
  Fano factor = 0.6250
  Poisson noise 2eI = 7.7009e-31 A^2/Hz
  noise S(0) = 4.8131e-31 A^2/Hz
  root of S(0) = 0.6938 fA/sqrt(Hz)
  rates from I and F = 2.000e+07, 6.000e+07 1/s
  F if spin doublet unsplit = 0.5200
Neglected effects
  kT = 8.617 ueV, hbar(a+b) = 0.0527 ueV
  0.1 K: closed-way factor 8.33e-11, F = 0.6250, shift 6.2e-11
  1.0 K: closed-way factor 8.94e-02, F = 0.7115, shift 8.7e-02
  level weight outside bias window = 8.4e-05
  Zeeman splitting (g = 2) = 0.5788 meV
  spin state above source level: 0.379 meV, Fermi factor 8.1e-20
  valley state above source level: 0.300 meV, Fermi factor 7.6e-16
  second electron above source level: 9.8 meV
  cotunnelling via both states / jump rate = 2.7e-05
  direct source-drain transmission = 1.9e-14
  direct current = 1.2e-21 A, / I = 5.0e-10
  (a+b)/(2 pi) = 12.73 MHz
  F at 1.0 MHz, alpha 0.0: 0.6273
  F at 1.0 MHz, alpha 0.5: 0.6242
  level jitter at 1 Hz = 1.0 ueV/sqrt(Hz)
  rate change per meV of barrier = 0.237
  slow charge noise at 1 Hz = 3.2e-31 A^2/Hz
  it equals S(0) at 0.67 Hz
\end{verbatim}
